\section*{Charge Induced on a Grounded Gate by Fixed Oxide Charge}

\section{The question}

A positive charge trapped in a gate dielectric attracts electrons to every nearby conductor. Some gather on the metal gate above it, some on neighbouring gates, and some in the silicon below. A device model needs these shares for many charge positions. Solving Poisson's equation anew for each position would give them, but one solution per conductor, with no trapped charge at all, is enough.

Let $\Omega$ be the dielectric region between perfect conductors, among them the gate $G$. The dielectric is linear and isotropic with absolute permittivity $\varepsilon(\mathbf r)>0$, which may jump from layer to layer. Any part of the outer boundary that is not an electrode is insulated: no normal displacement crosses it. The result is
\begin{equation}
Q_G=-\int_\Omega \rho\,w\,dV,\qquad
Q_G=-q\,w(\mathbf r_0)\ \text{for a point charge},
\label{result}
\end{equation}
where $\rho$ is the fixed charge density and all electrodes are grounded. The weighting potential $w$ is the potential found without the fixed charge, with $G$ at unit voltage and the other electrodes grounded, divided by that voltage. It has no unit.

$Q_G$ is the free charge on the metal. The bound polarization charge at the dielectric surface is not part of it; its effect is contained in $\varepsilon$. Silicon counts as an electrode when its carriers screen like a grounded conductor, as an inversion layer does approximately.

\section{Two potentials in one structure}

With the charge present, the potential $\phi$ obeys
\begin{equation}
-\nabla\cdot(\varepsilon\nabla\phi)=\rho,\qquad
\phi=0\ \text{on every electrode}.
\label{actual}
\end{equation}
Let $\mathbf n$ point from metal into dielectric. The field inside the metal vanishes, so Gauss's law makes the free surface charge equal to $\mathbf D\cdot\mathbf n$. With $\mathbf D=-\varepsilon\nabla\phi$,
\begin{equation}
Q_G=-\oint_G\varepsilon\,\frac{\partial\phi}{\partial n}\,dS .
\label{gatecharge}
\end{equation}

The weighting potential obeys
\begin{equation}
\nabla\cdot(\varepsilon\nabla w)=0,\quad
w=1\ \text{on }G,\quad w=0\ \text{on the other electrodes}.
\label{weight}
\end{equation}
Both problems have the same $\varepsilon(\mathbf r)$ and the same insulated boundary.

These conditions fix $w$. The difference $u$ of two solutions vanishes on all electrodes and has no normal displacement at the insulated boundary. Therefore
\begin{equation}
\int_\Omega\varepsilon|\nabla u|^2dV
=\int_\Omega\nabla\cdot(u\varepsilon\nabla u)\,dV=0 .
\end{equation}
The first equality uses $\nabla\cdot(\varepsilon\nabla u)=0$; the second turns the integral into a surface integral whose integrand vanishes. Since $\varepsilon>0$, $u$ is constant, and its value on the electrodes makes it zero. The same argument shows that $\phi$ is unique.

\section{Proof by reciprocity}

Define $\mathbf F=\phi\,\varepsilon\nabla w-w\,\varepsilon\nabla\phi$. Inside one layer the product rule gives
\begin{align}
\nabla\cdot\mathbf F
&=\varepsilon\nabla\phi\cdot\nabla w+\phi\nabla\cdot(\varepsilon\nabla w)
-\varepsilon\nabla w\cdot\nabla\phi-w\nabla\cdot(\varepsilon\nabla\phi)\nonumber\\
&=0+w\rho .
\label{product}
\end{align}
The two gradient products cancel because both problems share $\varepsilon$. The second term vanishes by \eqref{weight}, and the last equals $w\rho$ by \eqref{actual}.

Integrate \eqref{product} over each layer and add. Take an interface with unit normal $\mathbf m$ from layer 1 to layer 2, and let it carry a fixed sheet charge $\sigma_s$. There $\phi$, $w$ and $\varepsilon\,\partial w/\partial m$ are continuous, while Gauss's law requires
\begin{equation}
\varepsilon_1\frac{\partial\phi_1}{\partial m}
-\varepsilon_2\frac{\partial\phi_2}{\partial m}=\sigma_s .
\end{equation}
The outward normal is $\mathbf m$ for layer 1 and $-\mathbf m$ for layer 2, so together they contribute
\begin{equation}
(\mathbf F_1-\mathbf F_2)\cdot\mathbf m
=-w\left(\varepsilon_1\frac{\partial\phi_1}{\partial m}
-\varepsilon_2\frac{\partial\phi_2}{\partial m}\right)=-w\sigma_s .
\end{equation}
An uncharged interface contributes nothing. A charged one adds $\int w\sigma_s\,dS$ to $\int w\rho\,dV$ when its term is moved to the left side. Sheet charge is thus covered by reading $\rho\,dV$ as all fixed charge, which is done from here on.

The insulated boundary contributes nothing, since both normal displacements vanish there. On the electrodes the outward normal of $\Omega$ is $-\mathbf n$. Hence
\begin{align}
\int_\Omega w\rho\,dV
&=-\oint_{\rm electrodes}\left(\phi\,\varepsilon\frac{\partial w}{\partial n}
-w\,\varepsilon\frac{\partial\phi}{\partial n}\right)dS\nonumber\\
&=\oint_G\varepsilon\frac{\partial\phi}{\partial n}\,dS=-Q_G .
\end{align}
The first term dropped out because $\phi=0$ on every electrode. The second survives on $G$ alone, where $w=1$. This proves the first form of \eqref{result}. For the second, shrink a smooth distribution of total charge $q$ onto $\mathbf r_0$. Since $w$ is continuous, $\int\rho w\,dV$ tends to $q\,w(\mathbf r_0)$.

\subsection{Sum rule, biased gates and floating gates}

Let $w_j$ be the weighting potential of electrode $j$. The sum $\sum_jw_j$ equals 1 on every electrode and satisfies the source-free equation. The constant 1 does the same, so by uniqueness
\begin{equation}
\sum_jw_j=1,\qquad \sum_jQ_j=-q .
\label{sum}
\end{equation}
All displacement flux leaving $q$ ends on the electrodes, and $w_j(\mathbf r_0)$ is the fraction ending on electrode $j$.

If the electrodes are held at constant voltages $V_j$, linearity splits the potential into a part due to the voltages and the grounded solution $\phi$. Then
\begin{equation}
Q_G=\sum_jC_{Gj}V_j-\int_\Omega\rho w\,dV ,
\end{equation}
where $C_{Gj}$ is the charge on $G$ per unit voltage on $j$, without fixed charge. The second term is the change in gate charge caused by the fixed charge.

A floating neighbour $F$ needs a different $w$. Both potentials are constant on it, $\phi_F$ and $w_F$, so its surface term is
\begin{equation}
-\phi_F\oint_F\varepsilon\frac{\partial w}{\partial n}dS
+w_F\oint_F\varepsilon\frac{\partial\phi}{\partial n}dS .
\end{equation}
This vanishes if $F$ carries no net free charge in either problem. For an uncharged floating gate, $w$ must therefore be computed with that gate floating and uncharged, not grounded.

\section{Point charges under long gates}

Let the gates run uniformly along $z$, far enough for end effects to be negligible. Then $w$ depends on $x$ and $y$ alone, and \eqref{result} gives the total charge induced by a point charge wherever it sits along $z$.

The direct problem reduces in the same way. Define $\Phi(x,y)=\int\phi\,dz$. Integrating \eqref{actual} over $z$ removes the $z$ derivative, because the field of a localized charge dies out far along the gates, and leaves
\begin{equation}
-\nabla_{xy}\cdot(\varepsilon\nabla_{xy}\Phi)
=q\,\delta(x-x_0)\,\delta(y-y_0).
\end{equation}
The flux of $-\varepsilon\nabla_{xy}\Phi$ around the gate cross-section is the total induced charge in coulombs, not a charge per length.

\section{Two cases with closed formulas}

\subsection{Two layers below the middle of a wide gate}

Put the silicon plane at $y=0$, a lower layer of thickness $t_1$ and relative permittivity $\varepsilon_1$ above it, and an upper layer with $t_2$ and $\varepsilon_2$ next to the gate. Far from the gate edges $w$ depends on $y$ alone, so $\varepsilon\,dw/dy$ is constant. Integrating $1/\varepsilon$ upward from the silicon and normalizing to $w=1$ at the gate gives, for $y_0$ in the upper layer,
\begin{equation}
w(y_0)=\frac{t_1/\varepsilon_1+(y_0-t_1)/\varepsilon_2}
{t_1/\varepsilon_1+t_2/\varepsilon_2}.
\label{planar}
\end{equation}
As $y_0$ approaches the gate, $w\to1$: the gate screens the charge completely. For equal permittivities $w=y_0/(t_1+t_2)$, the geometric height fraction. In general each layer counts by thickness divided by permittivity.

\subsection{A strip gate on one dielectric}

Let one dielectric of thickness $H$ fill the space between grounded silicon and a top metal plane. The gate occupies $a<x<b$ of that plane; the rest is grounded metal, separated by negligible gaps. For an edge at $s$ define
\begin{equation}
\theta_s=\arctan\left[\tan\frac{\pi y}{2H}\,
\tanh\frac{\pi(s-x)}{2H}\right],\qquad
w=\frac{\theta_b-\theta_a}{\pi}.
\label{strip}
\end{equation}
With $\zeta=\pi(s-x+iy)/2H=\alpha+i\beta$,
\begin{equation}
\cosh\zeta=\cosh\alpha\cos\beta+i\sinh\alpha\sin\beta ,
\end{equation}
so $\theta_s$ is the phase of $\cosh\zeta$, the imaginary part of $\ln\cosh\zeta$. It is harmonic, because $\cosh\zeta$ has no zero for $0<y<H$. At $y=0$ it vanishes. As $y\to H$ it tends to $+\pi/2$ for $x<s$ and to $-\pi/2$ for $x>s$. Thus $w$ tends to 1 on the gate and to 0 on the rest of the top plane, as required.

The induced charge also follows from image charges, without any $w$. Place charges $+q$ at heights $y_0+2nH$ and $-q$ at $-y_0+2nH$ for all integers $n$. Reflection in either plane exchanges the two sets, so both planes are at zero potential. At the top plane mirror partners contribute equally to the normal field. There $\mathbf n=-\hat{\mathbf y}$, and the surface charge at lateral distance $R$ from the charge is
\begin{equation}
\sigma(R)=-\frac{q}{2\pi}\sum_n\frac{d_n}{(R^2+d_n^2)^{3/2}},
\qquad d_n=(1-2n)H-y_0 .
\end{equation}
The sum is taken symmetrically in $|1-2n|$. For $H=4$ nm, a gate from $-10$ to 10 nm and a charge at $x_0=8$ nm, $y_0=2.5$ nm, integrating this density over the strip gives $Q_G/q=-0.5595$. Equation \eqref{strip} gives $w=0.5595$.

\section{Implementation on a grid}

Solve \eqref{weight} once for each electrode whose charge is wanted, store $w$, and read it at the charge positions. At a layer boundary the discrete equations must keep $\varepsilon\,\partial w/\partial n$ continuous.

A direct calculation is a useful check. Solve \eqref{actual} with the charge present and enclose the gate in a surface that runs through the dielectric and leaves the fixed charge outside. The outward displacement flux is $Q_G$, and the surface can avoid the metal corners, where the field is hard to resolve.

Such a check has a limit. Write the discrete equations with a symmetric matrix $K$, so that $K\phi$ gives the charge at each node. Then $\phi^TKw=0$, since $\phi$ vanishes at electrode nodes and $Kw$ vanishes at all others. By symmetry
\begin{equation}
0=w^TK\phi=\sum_{i\in\Omega}w_iq_i+Q_G .
\end{equation}
The grid thus obeys its own reciprocity, however coarse it is. Agreement between the two calculations on one grid confirms signs and coding, not resolution. Resolution must be judged by refining the grid or by comparison with another method.

\section{A hafnium dioxide stack under three gates}

The stack has 1 nm of SiO$_2$ with relative permittivity 3.9 on silicon and 3 nm of HfO$_2$ with 20 above it. The central gate is 20 nm long. Gaps of 6 nm, filled with a spacer of permittivity 7, separate it from a gate on either side. The metal is 12 nm high and the model 62 nm wide, with insulated outer walls. Silicon is a grounded plane. A charge $+e$ sits at $y_0=2$ nm, halfway up the stack.

Below the middle of the gate \eqref{planar} gives
\begin{equation}
w=\frac{1/3.9+1/20}{1/3.9+3/20}=\frac{0.3064}{0.4064}=0.754 .
\end{equation}
The grid solution for the full geometry gives 0.753. The gate charge is therefore $-0.753\,e=-1.21\times10^{-19}$ C. The charge is at half the geometric height, yet the gate takes three quarters of the flux: 1 nm of SiO$_2$ contributes 0.256 nm to the sum of thickness over permittivity, against 0.05 nm for 1 nm of HfO$_2$.

Moving the charge sideways at fixed height gives these shares:
\begin{center}
\begin{tabular}{ccccc}
$x_0$ (nm) & $w_G$ & $w_{\rm right}$ & $w_{\rm Si}$ & direct $Q_G/q$\\
0 & 0.753 & 0.000 & 0.246 & $-0.753$\\
8 & 0.705 & 0.028 & 0.266 & $-0.705$\\
10 & 0.598 & 0.093 & 0.309 & $-0.599$\\
13 & 0.313 & 0.313 & 0.374 & $-0.313$\\
16 & 0.093 & 0.598 & 0.309 & $-0.093$\\
20 & 0.008 & 0.740 & 0.252 & $-0.008$
\end{tabular}
\end{center}
The left gate's share rounds to zero throughout. Below the centre of the gap, $x_0=13$ nm, the surroundings are nearly mirror-symmetric, so the two nearest gates take equal shares to three decimals, and silicon takes more than either. A charge below the neighbour still induces a small charge on the central gate, 0.093 of its own when it lies under the neighbour's edge.

The gap matters even for a charge below the gate. In the same two layers at $x_0=8$ nm, but with grounded metal starting right at the gate edge, the grid gives $w_G=0.628$ instead of 0.705. A direct Fourier solution with the charge present gives $Q_G/q=-0.628$ for that gapless case.

In the full geometry $w$ was computed on a 0.1 nm grid and the direct charges on a 0.125 nm grid. Over all electrodes and listed positions, $|Q/q+w|$ is at most $4\times10^{-4}$. Refining the grid for $w$ from 0.2 to 0.1 nm changes it by up to $1.6\times10^{-3}$, which is the better guide to its accuracy. The third decimal is therefore uncertain by one or two units.

\subsection{A charged interface}

Suppose the SiO$_2$/HfO$_2$ interface carries $5\times10^{12}$ elementary charges per cm$^2$ across the whole model, or $0.05\,e$/nm$^2$. Per unit gate width,
\begin{equation}
\frac{Q_G}{W}=-\sigma_s\int w(x,t_1)\,dx
=-0.05\times15.70\ \frac{e}{\rm nm}=-0.785\ \frac{e}{\rm nm}.
\end{equation}
The direct calculation with the sheet present gives the same length, 15.70 nm. Refining the grid near the metal corners lowers it by about 0.01 nm. Averaged over the 20 nm gate, the induced charge is $-0.629$ $\mu$C/cm$^2$, for a sheet of 0.801 $\mu$C/cm$^2$.

The planar formula at $y_0=t_1$ gives $w=0.2564/0.4064=0.631$. Applied to the gate length alone it would yield $0.631\times20=12.6$ nm. The full integral is about 3.1 nm longer because of the gaps. Integrating \eqref{weight} over $x$ between the insulated walls shows that $\varepsilon\,d/dy\int w\,dx$ is constant through the stack, as in the planar case, so
\begin{equation}
\int w(x,t_1)\,dx=0.631\int w(x,t_1+t_2)\,dx .
\end{equation}
At the top of the stack $w$ is 1 under the gate, 0 under its neighbours and between 0 and 1 in the gaps, so the integral on the right exceeds 20 nm. Without gaps it would equal 20 nm.

\section{What a real stack changes}

The layer thicknesses and permittivities are rough typical values for a HfO$_2$/SiO$_2$ stack with metal gates. The 6 nm gaps are far narrower than the spacing of gates in ordinary logic, where source and drain contacts lie between them; they suit closely packed gate arrays better. Among the changes sized here, replacing the ideal silicon plane by depleted silicon moves the result most. With the other physical settings fixed, the central-gate share changes as follows:
\begin{center}
\begin{tabular}{lcc}
silicon or HfO$_2$ model & $x_0=0$ & $x_0=13$ nm\\
ideal plane, permittivity 20 & 0.753 & 0.313\\
ground plane 1 nm deep in Si & 0.796 & 0.343\\
ground plane 30 nm deep in Si & 0.939 & 0.470\\
HfO$_2$ permittivity 16 & 0.718 & 0.295\\
HfO$_2$ permittivity 25 & 0.787 & 0.332
\end{tabular}
\end{center}
The 1 nm setback represents the depth of inversion charge roughly and assumes that the silicon is inverted under the gaps as well. The finite density of states of the inversion layer acts like a further 0.035 nm in the sum of thickness over permittivity (for Si(100), mass 0.19, degeneracy 4), which would raise the planar share from 0.797 to about 0.81. The 30 nm case represents depleted silicon, with the depletion edge treated as a fixed grounded plane. Below the gate centre it raises the share by 25\% relative to the ideal plane. The two values in this row depend slightly on the grid and on the insulated side walls: a locally refined grid and a model twice as wide lower them by about 0.001 at $x_0=0$ and 0.003 at $x_0=13$ nm. If the silicon charge responds nonlinearly to the trapped charge, \eqref{result} with a fixed $w$ is not established by this proof.

A real metal also lets the field in slightly. If the field decays exponentially over $\lambda=0.05$ nm in a background of permittivity 1, the voltage drop in the metal adds $\lambda/1=0.05$ nm to the denominator of \eqref{planar}. The planar share falls from 0.754 to $0.3064/0.4564=0.671$, or by 11\%. This is a rough estimate that leaves out the quantum structure of the metal surface.

One volt across the stack produces 6.3 MV/cm in SiO$_2$ and 1.2 MV/cm in HfO$_2$. The first is a high field, though below the rough 10 MV/cm at which SiO$_2$ breaks down. The charge's own field in bulk HfO$_2$, 1 nm away, is 0.7 MV/cm. Linear response is an assumption at these fields.

Finally, the charge may not stay in place. A positive charge is neutralized when an electron tunnels in from an electrode. For an empty trap level with filled electrode states at the same energy, take barriers of 3.1 eV in SiO$_2$ and 1.5 eV in HfO$_2$, masses of 0.4 and 0.2 electron masses, and an attempt time of $10^{-13}$ s. The decay constants are then 5.70 and 2.81 nm$^{-1}$. At zero field, elastic tunnelling of an electron from the gate through 2 nm of HfO$_2$ takes
\begin{equation}
\tau=10^{-13}\,{\rm s}\times e^{2\times2.81\times2}
\approx8\times10^{-9}\ {\rm s},
\end{equation}
and tunnelling from silicon about $2\times10^{-6}$ s. These are rough estimates for rectangular barriers. They leave out the attraction of the positive charge itself, which lowers the barriers and shortens both times: by a factor of about 2 if it is screened with permittivity 20, and by about 10 with a permittivity near 5, as for an electron too fast for the lattice to follow. The electron's own image attraction to the metal is left out as well; treated classically, it raises these factors for the gate path to about 3 and 20. A charge can last longer if its level is deeper, if it sits farther from the electrodes, if no filled electrode state lies at its energy, or if capturing an electron requires the surrounding atoms to rearrange. While it stays at $\mathbf r_0$, its electrostatic share on the gate is set by $w(\mathbf r_0)$. The numerical output below lists the inputs and results.

\section*{Numbers as computed}
\begin{verbatim}
SiO2 thickness 1.0 nm, HfO2 thickness 3.0 nm
relative permittivity: SiO2 3.9, HfO2 20.0, spacer 7.0, Si 11.7
gate length 20 nm, gaps 6 nm, metal height 12 nm, model width 62 nm
charge +e at height 2.0 nm above silicon
3D image test, one dielectric, charge at x = 8 nm, y = 2.5 nm:
  Q_G/q from images -0.55951, closed-form w 0.55952
two-layer test without gaps, charge at x = 8 nm, y = 2 nm:
  Q_G/q from Fourier -0.6277, grid w 0.6277
full geometry, weighting potentials w and direct gate charge Q_G/q:
  x=   0 nm: w_G 0.753, Q_G/q -0.753, w_left 0.000, w_right 0.000, w_Si 0.246
  x=   8 nm: w_G 0.705, Q_G/q -0.705, w_left 0.000, w_right 0.028, w_Si 0.266
  x=  10 nm: w_G 0.598, Q_G/q -0.599, w_left 0.000, w_right 0.093, w_Si 0.309
  x=  13 nm: w_G 0.313, Q_G/q -0.313, w_left 0.000, w_right 0.313, w_Si 0.374
  x=  16 nm: w_G 0.093, Q_G/q -0.093, w_left 0.000, w_right 0.598, w_Si 0.309
  x=  20 nm: w_G 0.008, Q_G/q -0.008, w_left 0.000, w_right 0.740, w_Si 0.252
largest |Q/q + w| over all electrodes and positions 3.8e-04
largest |sum of direct Q/q + 1| 3.0e-14
largest change of w, grid 0.2 to 0.1 nm: 1.6e-03
planar-limit w at gate centre 0.7539, grid 0.7532
geometric height fraction 0.500
gate charge for +e at x=0: -0.753 e = -1.207e-19 C
sheet at SiO2/HfO2 interface: 5.0e+12 e/cm2 = 0.801 uC/cm2
integral of w_G along the sheet 15.70 nm
same from direct charge problem 15.70 nm
gate charge from sheet -0.785 e per nm of width
  averaged over gate length -0.629 uC/cm2
neglected effects, w_G at x = 0 and at x = 13 nm:
  reference, ideal silicon plane: 0.753, 0.313
  inversion charge 1 nm deep: 0.796, 0.343
  depleted silicon, plane 30 nm deep: 0.939, 0.470
  HfO2 permittivity 16: 0.718, 0.295
  HfO2 permittivity 25: 0.787, 0.332
metal screening length 0.05 nm: planar w 0.671
fields at 1 V across stack: SiO2 6.31 MV/cm, HfO2 1.23 MV/cm
field of the charge itself 1 nm away in HfO2 0.72 MV/cm
tunnel barriers SiO2 3.1 eV, HfO2 1.5 eV; masses 0.4, 0.2 m_e
attempt time 1e-13 s; decay constants SiO2 5.70 /nm, HfO2 2.81 /nm
elastic tunnelling time to silicon 2.5e-06 s, to gate 7.5e-09 s
\end{verbatim}
